# The Hertz-Knudsen Impingement Flux from the Maxwell Velocity Distribution: a program that tests the result

```python
# Result under test: an ideal Maxwellian vapour at rest strikes a plane at the rate
#   J = p / sqrt(2 pi m kT)   (atoms per unit area and time),
# p = pressure, m = atomic mass, T = vapour temperature, k = Boltzmann constant.
# Also tested: the cosine law of arrival, the mean energy of arriving atoms, and
# the beam that a thin orifice in the wall sends to a parallel wafer.
# Example: indium effusion cell. SI units inside, practical units in the output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

rng = np.random.default_rng(12345)

# ---------- inputs of the example (rough or round values) ----------
temperature = 1100.0              # K
pressure_torr = 1.0e-3            # rough vapour pressure of indium at this temperature
mass_u = 115.0                    # rounded atomic mass of indium
site_density = 6.0                # nm^-2, rounded cation density of GaAs(001)
orifice_radius = 0.25e-2          # m
wafer_distance = 15.0e-2          # m
wafer_radius = 2.5e-2             # m
melt_radius = 1.0e-2              # m
cell_height = 2.0e-2              # m, melt surface to lid
cross_section = 1.0e-18           # m^2, rough
well_depth_ev, well_radius_nm, well_steepness = 1.0, 0.3, 15.0  # rough Morse well

pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass
kT = const.k * temperature
density = pressure / kT
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
approach_speed = np.sqrt(2 * kT / (np.pi * mass))

# ---------- velocity averages by quadrature of the Boltzmann weight ----------
vmax = 12 * np.sqrt(kT / mass)


def weight(v):
    return np.exp(-mass * v**2 / (2 * kT))


def integral(power, start):
    return quad(lambda v: v**power * weight(v), start, vmax,
                epsabs=0, epsrel=1e-10, limit=200)[0]


half_norm = integral(0, 0.0)
norm = 2 * half_norm              # the weight is even in v
assert abs(norm * np.sqrt(mass / (2 * np.pi * kT)) - 1) < 1e-8
signed_mean = quad(lambda v: v * weight(v), -vmax, vmax, epsabs=1e-3)[0] / norm
assert abs(signed_mean) < 1e-6 * mean_speed
flux_quad = density * integral(1, 0.0) / norm
assert abs(flux_quad / flux - 1) < 1e-8
assert abs(integral(1, 0.0) / half_norm / approach_speed - 1) < 1e-8
speed_quad = integral(3, 0.0) / integral(2, 0.0)
assert abs(speed_quad / mean_speed - 1) < 1e-8
assert abs(density * speed_quad / 4 / flux_quad - 1) < 1e-8
pressure_quad = density * mass * 2 * integral(2, 0.0) / norm
assert abs(pressure_quad / pressure - 1) < 1e-8

# ---------- the same flux through atomic units ----------
hartree = const.physical_constants['Hartree energy'][0]
bohr = const.physical_constants['Bohr radius'][0]
time_au = const.physical_constants['atomic unit of time'][0]
flux_au = (pressure * bohr**3 / hartree) / np.sqrt(
    2 * np.pi * (mass / const.m_e) * (kT / hartree))
assert abs(flux_au / (bohr**2 * time_au) / flux_quad - 1) < 1e-7

# ---------- random gas in reduced units: count hits and measure impulse ----------
atoms, depth, duration, m_red, kT_red = 2_000_000, 7.0, 1.0, 2.3, 1.7
velocity = rng.normal(0.0, np.sqrt(kT_red / m_red), (atoms, 3))
distance = rng.uniform(0.0, depth, atoms)       # distance from a wall of unit area
arriving = velocity[velocity[:, 2] * duration > distance]
hit_rate = len(arriving) / duration
impulse_pressure = 2 * m_red * arriving[:, 2].sum() / duration
gas_ratio = hit_rate * np.sqrt(2 * np.pi * m_red * kT_red) / impulse_pressure
# about 1e5 hits: statistical errors are a few parts in a thousand
assert abs(gas_ratio - 1) < 0.015
assert abs(impulse_pressure / (atoms / depth * kT_red) - 1) < 0.02
arrival_speed = np.linalg.norm(arriving, axis=1)
cosine = arriving[:, 2] / arrival_speed
within_30 = np.mean(cosine > np.cos(np.pi / 6))
within_60 = np.mean(cosine > np.cos(np.pi / 3))
assert abs(within_30 - np.sin(np.pi / 6)**2) < 0.008
assert abs(within_60 - np.sin(np.pi / 3)**2) < 0.008
energy_ratio = np.mean(0.5 * m_red * arrival_speed**2) / kT_red
assert abs(energy_ratio - 2) < 0.03
half = atoms // 2
relative_speed = np.linalg.norm(velocity[:half] - velocity[half:], axis=1).mean()
relative_ratio = relative_speed / np.linalg.norm(velocity, axis=1).mean()
assert abs(relative_ratio - np.sqrt(2)) < 0.01
del velocity, distance


# ---------- beam on the wafer: sum over the orifice with the cosine law ----------
def beam_fraction(offset):
    a, L = orifice_radius, wafer_distance

    def element(phi, s):
        r2 = L**2 + offset**2 + s**2 - 2 * offset * s * np.cos(phi)
        return s * L**2 / (np.pi * r2**2)
    return dblquad(element, 0, a, 0, 2 * np.pi, epsabs=1e-13, epsrel=1e-9)[0]


def far_beam(offset):
    L = wafer_distance
    return orifice_radius**2 * L**2 / (L**2 + offset**2)**2


centre = beam_fraction(0.0)
edge = beam_fraction(wafer_radius)
exact_axis = orifice_radius**2 / (orifice_radius**2 + wafer_distance**2)
assert abs(centre / exact_axis - 1) < 1e-7
# the far formula omits terms of relative order (orifice radius / distance)^2
assert abs(far_beam(0.0) / centre - 1) < 2e-3
assert abs(far_beam(wafer_radius) / edge - 1) < 2e-3
beam = flux * centre
edge_loss = 1 - edge / centre


# ---------- loss through the orifice: collisionless flights in the cell ----------
def trace_cell(hole, number):
    """Emit atoms from the melt; return escapes, lid hits, side hits per atom.
    Walls re-emit by the cosine law; the melt absorbs. Axial symmetry lets
    every starting point be turned onto the x axis."""
    R, h = melt_radius, cell_height
    x = R * np.sqrt(rng.random(number))
    z = np.zeros(number)
    surface = np.zeros(number, dtype=int)       # 0 melt, 1 side wall, 2 lid
    escaped = lid_hits = side_hits = 0
    while len(x):
        u = rng.random(len(x))
        phi = 2 * np.pi * rng.random(len(x))
        c, p, q = np.sqrt(1 - u), np.sqrt(u) * np.cos(phi), np.sqrt(u) * np.sin(phi)
        side = surface == 1
        dx = np.where(side, -c, p)
        dy = np.where(side, p, q)
        dz = np.where(side, q, np.where(surface == 2, -c, c))
        A = np.maximum(dx**2 + dy**2, 1e-30)
        B = x * dx
        root = np.sqrt(np.maximum(B**2 + A * (R**2 - x**2), 0.0))
        t_side = (root - B) / A
        t_plane = np.where(dz > 0, h - z, z) / np.maximum(np.abs(dz), 1e-30)
        plane = t_plane < t_side
        t = np.where(plane, t_plane, t_side)
        new_x = np.where(plane, np.hypot(x + t * dx, t * dy), R)
        lid = plane & (dz > 0)
        out = lid & (new_x < hole)
        escaped += out.sum()
        lid_hits += lid.sum()
        side_hits += (~plane).sum()
        keep = (lid & ~out) | ~plane
        z = np.where(lid, h, z + t * dz)[keep]
        x = np.minimum(new_x, R)[keep]
        surface = np.where(lid, 2, 1)[keep]
    return escaped / number, lid_hits / number, side_hits / number


# closed cell: each wall must receive the flux that the melt emits
_, lid_per_atom, side_per_atom = trace_cell(0.0, 400_000)
side_area_ratio = 2 * cell_height / melt_radius
lid_flux_ratio = lid_per_atom
side_flux_ratio = side_per_atom / side_area_ratio
assert abs(lid_flux_ratio - 1) < 0.02           # statistical error below 0.005
assert abs(side_flux_ratio - 1) < 0.02
traced = 1_000_000
escape, _, _ = trace_cell(orifice_radius, traced)
area_ratio = (melt_radius / orifice_radius)**2
orifice_flux_ratio = escape * area_ratio
orifice_error = area_ratio * np.sqrt(escape * (1 - escape) / traced)
assert orifice_flux_ratio < 1 + 4 * orifice_error
# farthest point of the melt plane in line of sight from the wafer edge
seen_radius = orifice_radius + (
    orifice_radius + wafer_radius) * cell_height / wafer_distance
assert seen_radius < melt_radius

# ---------- collisions and attraction ----------
free_path = 1 / (np.sqrt(2) * density * cross_section)
kT_ev = kT / const.e


def excess_pairs(r):
    e = np.exp(-well_steepness * (r - well_radius_nm))
    potential = well_depth_ev * ((1 - e)**2 - 1)
    return 4 * np.pi * r**2 * np.expm1(-potential / kT_ev)


pair_volume = quad(excess_pairs, 0.0, 3.0, points=[0.25, 0.3, 0.4], limit=300)[0]
neighbours = density * 1e-27 * pair_volume
assert 0 < neighbours < 1e-3

# ---------- output ----------
print(f"Vapour temperature: {temperature:.0f} K")
print(f"Vapour pressure (rough): {pressure_torr:.1e} Torr")
print(f"Atomic mass (rounded): {mass_u:.0f} u")
print(f"Thermal energy kT: {kT_ev:.4f} eV")
print(f"Number density: {density * 1e-27:.3e} nm^-3")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"Mean normal speed of approaching atoms: {approach_speed:.1f} m/s")
print(f"Impingement flux, formula: {flux * 1e-18:.1f} nm^-2 s^-1")
print(f"Impingement flux, quadrature: {flux_quad * 1e-18:.1f} nm^-2 s^-1")
print(f"Impingement flux, converted: {flux * 1e-4:.3e} cm^-2 s^-1")
print(f"Mean energy in the gas, 3kT/2: {1.5 * kT_ev:.4f} eV")
print(f"Mean energy of arriving atoms, 2kT: {2 * kT_ev:.4f} eV")
print(f"Random gas: number of hits: {len(arriving)}")
print(f"Random gas: hit rate / formula with measured pressure: {gas_ratio:.4f}")
print(f"Random gas: fraction arriving within 30 deg: {within_30:.4f}")
print(f"Random gas: fraction arriving within 60 deg: {within_60:.4f}")
print(f"Random gas: mean arriving energy / kT: {energy_ratio:.4f}")
print(f"Random gas: mean relative speed / mean speed: {relative_ratio:.4f}")
print(f"Orifice radius: {orifice_radius * 100:.2f} cm")
print(f"Orifice-wafer distance: {wafer_distance * 100:.1f} cm")
print(f"Wafer radius: {wafer_radius * 100:.1f} cm")
print(f"Beam flux / wall flux at wafer centre: {centre:.4e}")
print(f"Beam flux at wafer centre: {beam * 1e-18:.4f} nm^-2 s^-1")
print(f"Beam flux at wafer centre, converted: {beam * 1e-4:.3e} cm^-2 s^-1")
print(f"Site density (rounded): {site_density:.1f} nm^-2")
print(f"Arrival rate at wafer centre: {beam * 1e-18 / site_density:.4f} monolayer/s")
print(f"Beam loss at wafer edge: {100 * edge_loss:.2f} %")
print(f"Melt radius: {melt_radius * 100:.1f} cm")
print(f"Melt-lid distance: {cell_height * 100:.1f} cm")
print(f"Closed cell: lid flux / melt flux: {lid_flux_ratio:.4f}")
print(f"Closed cell: side-wall flux / melt flux: {side_flux_ratio:.4f}")
print(f"Open cell: orifice flux / saturated flux: {orifice_flux_ratio:.3f}")
print(f"Open cell: standard error of that ratio: {orifice_error:.3f}")
print(f"Melt radius seen from wafer edge: {seen_radius * 100:.2f} cm")
print(f"Collision cross section (rough): {cross_section * 1e18:.1f} nm^2")
print(f"Mean free path: {free_path * 100:.1f} cm")
print(f"Orifice radius / mean free path: {orifice_radius / free_path:.3f}")
print(f"Morse well depth (rough): {well_depth_ev:.1f} eV")
print(f"Morse well radius (rough): {well_radius_nm:.1f} nm")
print(f"Morse steepness (rough): {well_steepness:.0f} nm^-1")
print(f"Excess neighbours per atom: {neighbours:.1e}")
print("checks complete")
```

Running it gives:

```
Vapour temperature: 1100 K
Vapour pressure (rough): 1.0e-03 Torr
Atomic mass (rounded): 115 u
Thermal energy kT: 0.0948 eV
Number density: 8.779e-09 nm^-3
Mean speed: 450.0 m/s
Mean normal speed of approaching atoms: 225.0 m/s
Impingement flux, formula: 987.6 nm^-2 s^-1
Impingement flux, quadrature: 987.6 nm^-2 s^-1
Impingement flux, converted: 9.876e+16 cm^-2 s^-1
Mean energy in the gas, 3kT/2: 0.1422 eV
Mean energy of arriving atoms, 2kT: 0.1896 eV
Random gas: number of hits: 98638
Random gas: hit rate / formula with measured pressure: 1.0006
Random gas: fraction arriving within 30 deg: 0.2503
Random gas: fraction arriving within 60 deg: 0.7487
Random gas: mean arriving energy / kT: 2.0017
Random gas: mean relative speed / mean speed: 1.4143
Orifice radius: 0.25 cm
Orifice-wafer distance: 15.0 cm
Wafer radius: 2.5 cm
Beam flux / wall flux at wafer centre: 2.7770e-04
Beam flux at wafer centre: 0.2743 nm^-2 s^-1
Beam flux at wafer centre, converted: 2.743e+13 cm^-2 s^-1
Site density (rounded): 6.0 nm^-2
Arrival rate at wafer centre: 0.0457 monolayer/s
Beam loss at wafer edge: 5.33 %
Melt radius: 1.0 cm
Melt-lid distance: 2.0 cm
Closed cell: lid flux / melt flux: 0.9941
Closed cell: side-wall flux / melt flux: 0.9975
Open cell: orifice flux / saturated flux: 0.957
Open cell: standard error of that ratio: 0.004
Melt radius seen from wafer edge: 0.62 cm
Collision cross section (rough): 1.0 nm^2
Mean free path: 8.1 cm
Orifice radius / mean free path: 0.031
Morse well depth (rough): 1.0 eV
Morse well radius (rough): 0.3 nm
Morse steepness (rough): 15 nm^-1
Excess neighbours per atom: 1.5e-05
checks complete
```
